# Complex whispering-gallery frequencies of a dielectric disk by Newton iteration: a numerical check

```python
# Result under test: complex resonances of a two-dimensional dielectric disk
# are zeros of  a*N*J_m'(N z) - J_m(N z)*H_m'(z)/H_m(z), and their radiative
# Q = Re z/(-2 Im z) grows exponentially with m at large m.
# N = inside index / outside index; z = outside index * omega * radius / c;
# a = 1 for TM (E axial), 1/N^2 for TE (H axial); H_m is the outgoing Hankel
# function for time factor exp(-i omega t). First radial order throughout.
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.linalg import eig, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jn_zeros, jnp_zeros

mp.mp.dps = 40
AIRY = -mp.airyaizero(1)


def weight(N, pol):
    return 1 / N**2 if pol == "TE" else mp.mpf(1)


def outer_log_derivative(m, z):
    return mp.hankel1(m - 1, z) / mp.hankel1(m, z) - m / z


def matching(m, z, N, pol):
    """Matching function and its analytic derivative at constant N."""
    a, y = weight(N, pol), N * z
    J = mp.besselj(m, y)
    J1 = mp.besselj(m - 1, y) - m * J / y
    J2 = -J1 / y - (1 - m**2 / y**2) * J
    L = outer_log_derivative(m, z)
    dL = -L / z - L**2 - 1 + m**2 / z**2
    return a * N * J1 - J * L, a * N**2 * J2 - N * J1 * L - J * dL


def starting_value(m, N, pol):
    s = mp.cbrt(mp.mpf(m) / 2)
    y = m + AIRY * s + mp.mpf(3) / 20 * AIRY**2 / s
    return (y - weight(N, pol) * N / mp.sqrt(N**2 - 1)) / N


def newton(m, N, pol):
    z = mp.mpc(starting_value(m, N, pol))
    path = [z]
    for _ in range(40):
        h, dh = matching(m, z, N, pol)
        step = h / dh
        z -= step
        path.append(z)
        if abs(step) < mp.mpf(10) ** (10 - mp.mp.dps):
            return z, path
    raise AssertionError("Newton iteration did not converge")


def quality(z):
    return z.real / (-2 * z.imag)


def narrow_q(m, x, N, pol):
    """Q from the Hankel modulus at the real resonance position x."""
    L = mp.re(outer_log_derivative(m, x))
    B = L**2 + m**2 / (N * x) ** 2 if pol == "TE" else 1
    return mp.pi / 4 * (N**2 - 1) * x**2 * abs(mp.hankel1(m, x))**2 * B


def debye_q(m, x, N, pol):
    al = mp.acosh(m / x)
    B = mp.sinh(al)**2 + mp.cosh(al)**2 / N**2 if pol == "TE" else 1
    growth = mp.exp(2 * m * (al - mp.tanh(al)))
    return (N**2 - 1) * x**2 * B * growth / (2 * m * mp.tanh(al))


def chebyshev(n):
    x = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.r_[2, np.ones(n - 1), 2] * (-1.0) ** np.arange(n + 1)
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(n + 1))
    return x, D - np.diag(D.sum(axis=1))


def radial_spectrum(m, N, pol):
    """Resonances from the radial equation with a rotated outer coordinate."""
    ni, no, length, phase = 30, 60, 6.0, np.exp(0.6j)
    xi, Di = chebyshev(ni)
    xo, Do = chebyshev(no)
    ri, Di = (1 + xi) / 2, 2 * Di
    ro, Do = 1 + phase * length * (1 + xo) / 2, 2 * Do / (length * phase)
    k, size = ni + 1, ni + no + 2
    A = np.zeros((size, size), complex)
    M = np.zeros((size, size), complex)
    for sl, r, D, eps in ((slice(0, k), ri, Di, N**2),
                          (slice(k, size), ro, Do, 1.0)):
        A[sl, sl] = -(np.diag(r**2) @ D @ D + np.diag(r) @ D
                      - m**2 * np.eye(len(r)))
        M[sl, sl] = np.diag(eps * r**2)
    for row in (0, k - 1, k, size - 1):
        A[row] = 0
        M[row] = 0
    A[0, 0], A[0, -1] = 1, -1
    A[k - 1, k - 1] = 1
    A[k, k] = 1
    A[-1, :k] = Di[0] * (1 / N**2 if pol == "TE" else 1.0)
    A[-1, k:] = -Do[-1]
    values = eig(A, M, right=False)
    return np.sqrt(values[np.isfinite(values)])


# Rough typical inputs for a silicon microdisk in oxide
wavelength, thickness = 1550.0, 220.0       # nm
n_si, n_ox = 3.48, 1.444
si_slope = -8e-5                            # silicon index change per nm
loss_db_cm, dn_dT, delta_T = 2.0, 1.8e-4, 10.0


def slab_index(lam, core):
    k = 2 * np.pi / lam
    V = k * thickness / 2 * np.sqrt(core**2 - n_ox**2)
    u = brentq(lambda q: q * np.tan(q) - np.sqrt(max(V*V - q*q, 0)),
               1e-9, min(V, np.pi / 2 - 1e-9), xtol=1e-14)
    return np.sqrt(core**2 - (2 * u / (k * thickness))**2)


n_eff = slab_index(wavelength, n_si)
n_group = n_eff - wavelength * (
    slab_index(wavelength + 1, n_si + si_slope)
    - slab_index(wavelength - 1, n_si - si_slope)) / 2

# Slab mode by finite differences
grid = 0.5
pos = (np.arange(6000) - 2999.5) * grid
prof = np.where(abs(pos) < thickness / 2, n_si, n_ox)
k0 = 2 * np.pi / wavelength
beta2 = eigh_tridiagonal((k0 * prof)**2 - 2 / grid**2,
                         np.full(5999, 1 / grid**2), eigvals_only=True,
                         select="i", select_range=(5999, 5999))[0]
n_eff_grid = np.sqrt(beta2) / k0
assert abs(n_eff_grid - n_eff) < 1e-4

N = mp.mpf(float(n_eff)) / mp.mpf(n_ox)
orders = range(8, 41)
roots, paths = {}, {}
for pol in ("TE", "TM"):
    for m in orders:
        roots[pol, m], paths[pol, m] = newton(m, N, pol)

gamma = 2 * (mp.acosh(N) - mp.sqrt(1 - 1 / N**2))
spectral_error = {}
for pol in ("TE", "TM"):
    # Complex roots against a discretization that uses no Bessel function
    for m in (8, 10):
        z = complex(roots[pol, m])
        err = np.min(abs(radial_spectrum(m, float(N), pol) - z))
        spectral_error[pol, m] = err / abs(z.imag)
        assert spectral_error[pol, m] < 1e-4
    # Root identity, narrow-resonance law, Debye law and growth
    for m in orders:
        z = roots[pol, m]
        assert z.imag < 0
        assert jnp_zeros(m, 1)[0] < float((N * z).real) < jn_zeros(m, 1)[0]
        if m >= 12:
            rel = abs(narrow_q(m, z.real, N, pol) / quality(z) - 1)
            assert rel < 200 * z.imag**2
        if m >= 15:
            rel = abs(debye_q(m, z.real, N, pol) / quality(z) - 1)
            assert rel < mp.mpf(1.5) / m
        if m > 8:
            rate = mp.log(quality(z) / quality(roots[pol, m - 1]))
            assert gamma / 2 < rate < gamma
    # Analytic derivative away from the root; slope of the ratio at the root
    m, z = 10, roots[pol, 10]
    probe = z + mp.mpc("0.13", "-0.04")
    numeric = mp.diff(lambda t: matching(m, t, N, pol)[0], probe)
    assert abs(matching(m, probe, N, pol)[1] / numeric - 1) < 1e-10
    slope = mp.diff(lambda t: matching(m, t, N, pol)[0]
                    / mp.besselj(m, N * t), z)
    L = outer_log_derivative(m, z)
    B = L**2 + m**2 / (N * z)**2 if pol == "TE" else 1
    assert abs(slope / (-(N**2 - 1) * B) - 1) < 1e-10
    # Decay of the interior field equals outgoing flux through the rim
    stored = mp.quad(lambda r: r * abs(mp.besselj(m, N*z*r))**2, [0, 0.5, 1])
    left = N**2 * mp.im(z**2) * stored
    right = -mp.im(z * L) * abs(mp.besselj(m, N*z))**2 / weight(N, pol)
    assert abs(left / right - 1) < 1e-10

# Quadratic convergence with the constant from the second derivative
main = 16
z_main = roots["TE", main]
errors = [abs(z - z_main) for z in paths["TE", main][:-1]]
j = next(i for i, e in enumerate(errors) if e < 1e-4)
newton_constant = abs(
    mp.diff(lambda t: matching(main, t, N, "TE")[0], z_main, 2)
    / (2 * matching(main, z_main, N, "TE")[1]))
measured_constant = errors[j + 1] / errors[j]**2
assert abs(measured_constant / newton_constant - 1) < 1e-2

# Approach of the growth rate to its limit at large order
large_rates = {}
with mp.workdps(110):
    for pol in ("TE", "TM"):
        za, zb = newton(200, N, pol)[0], newton(201, N, pol)[0]
        large_rates[pol] = mp.log(quality(zb) / quality(za))
mid = mp.mpf("200.5")
predicted_rate = (gamma - mp.mpf(2) / 3 * AIRY / mp.cbrt(2)
                  * mp.sqrt(1 - 1 / N**2) / mid**(mp.mpf(2) / 3) + 1 / mid)
for value in large_rates.values():
    assert abs(value - predicted_rate) < 2 / mid**(mp.mpf(4) / 3)

# Effects left out of the ideal disk, at fixed radius for the main order
alpha = loss_db_cm * np.log(10) / 10 / 1e7  # power loss per nm
kappa = alpha * wavelength / (4 * np.pi)
x_main = z_main.real


def real_disk(index_shift, extinction):
    def condition(z):
        index = (n_eff + index_shift + (n_group - n_eff) * (z / x_main - 1)
                 + mp.mpc(0, extinction)) / mp.mpf(n_ox)
        return matching(main, z, index, "TE")[0]
    return mp.findroot(condition, (z_main, z_main * (1 + mp.mpf("1e-6"))),
                       solver="secant")


q_main = quality(z_main)
q_disp = quality(real_disk(0.0, 0.0))
q_total = quality(real_disk(0.0, kappa))
q_loss = n_group / (2 * kappa)
assert abs(q_disp / q_main / (n_group / n_eff) - 1) < 0.1
assert abs((1 / q_total - 1 / q_disp) * q_loss - 1) < 0.1
heated = slab_index(wavelength, n_si + dn_dT * delta_T) - n_eff
shift = wavelength * (x_main / real_disk(heated, 0.0).real
                      - x_main / real_disk(0.0, 0.0).real)
q_low = quality(newton(main, (n_eff - 0.1) / mp.mpf(n_ox), "TE")[0])
q_high = quality(newton(main, (n_eff + 0.1) / mp.mpf(n_ox), "TE")[0])
crossing = next(m for m in orders if quality(roots["TE", m]) > q_loss)
frequency = constants.c / (wavelength * 1e-9) / 1e12
lifetime = float(q_main) / (2 * np.pi * frequency)


def radius(m):
    return float(roots["TE", m].real) * wavelength / (2 * np.pi * n_ox)


print(f"wavelength {wavelength:.0f} nm, thickness {thickness:.0f} nm")
print(f"rough indices: silicon {n_si}, oxide {n_ox}")
print(f"slab effective index {n_eff:.5f} (grid {n_eff_grid:.5f})")
print(f"slab group index {n_group:.4f}; index ratio N {float(N):.5f}")
print("TE disk, radius set for resonance at the stated wavelength")
print("m, radius (nm), Re z, Im z, Q Newton, Q narrow, Q Debye")
for m in (8, 12, 16, 20, 24, 28, 32, 40):
    z = roots["TE", m]
    print(f"{m:2d} {radius(m):7.1f} {float(z.real):9.5f} "
          f"{float(z.imag):.4e} {float(quality(z)):.4e} "
          f"{float(narrow_q(m, z.real, N, 'TE')):.4e} "
          f"{float(debye_q(m, z.real, N, 'TE')):.4e}")
print(f"Newton for m = {main}: start z = {float(paths['TE', main][0].real):.6f}")
for i, e in enumerate(errors[:6]):
    print(f"  error after {i} steps: {mp.nstr(e, 4)}")
print(f"error constant: iteration {float(measured_constant):.5f}, "
      f"derivatives {float(newton_constant):.5f}")
print(f"largest spectral mismatch / |Im z|: "
      f"{max(spectral_error.values()):.1e}")
for m in (8, 16, 24, 32, 39):
    ratio = quality(roots["TE", m + 1]) / quality(roots["TE", m])
    print(f"Q({m+1})/Q({m}) = {float(ratio):.4f}, "
          f"log {float(mp.log(ratio)):.4f}")
print(f"limiting log growth per order {float(gamma):.5f}, "
      f"factor {float(mp.exp(gamma)):.4f}")
print(f"log growth 200 to 201: TE {float(large_rates['TE']):.5f}, "
      f"TM {float(large_rates['TM']):.5f}")
print(f"  three-term prediction {float(predicted_rate):.5f}")
print(f"TM Q at m = {main}, same N: {float(quality(roots['TM', main])):.4e}")
print(f"m = {main}: Re frequency {frequency:.4f} THz")
print(f"  Im frequency {-frequency / (2 * float(q_main)):.4e} THz")
print(f"  linewidth {wavelength / float(q_main):.5f} nm")
print(f"  energy lifetime {lifetime:.3f} ps")
print(f"Q with index dispersion {float(q_disp):.4e}")
print(f"rough loss {loss_db_cm} dB/cm: loss-limited Q {q_loss:.4e}")
print(f"Q with dispersion and loss {float(q_total):.4e}")
print(f"first m with ideal radiative Q above loss Q: {crossing}")
print(f"rough silicon dn/dT {dn_dT:.1e} per K")
print(f"shift for {delta_T:.0f} K: {float(shift):.4f} nm")
print(f"Q for effective index -0.1: {float(q_low):.4e}")
print(f"Q for effective index +0.1: {float(q_high):.4e}")
print("no test failed")
```

Printed output:

```
wavelength 1550 nm, thickness 220 nm
rough indices: silicon 3.48, oxide 1.444
slab effective index 2.85174 (grid 2.85174)
slab group index 3.7040; index ratio N 1.97489
TE disk, radius set for resonance at the stated wavelength
m, radius (nm), Re z, Im z, Q Newton, Q narrow, Q Debye
 8  1004.0   5.87694 -2.3294e-02 1.2615e+02 1.2597e+02 1.3044e+02
12  1401.3   8.20269 -1.8833e-03 2.1777e+03 2.1777e+03 2.2110e+03
16  1785.3  10.45044 -1.2163e-04 4.2959e+04 4.2959e+04 4.3230e+04
20  2162.5  12.65803 -6.9104e-06 9.1586e+05 9.1586e+05 9.1860e+05
24  2535.4  14.84094 -3.6061e-07 2.0577e+07 2.0577e+07 2.0609e+07
28  2905.4  17.00655 -1.7692e-08 4.8062e+08 4.8062e+08 4.8100e+08
32  3273.1  19.15911 -8.2796e-10 1.1570e+10 1.1570e+10 1.1574e+10
40  4003.6  23.43523 -1.6310e-12 7.1845e+12 7.1845e+12 7.1842e+12
Newton for m = 16: start z = 10.526613
  error after 0 steps: 0.07617
  error after 1 steps: 0.001483
  error after 2 steps: 4.478e-7
  error after 3 steps: 4.098e-14
  error after 4 steps: 3.433e-28
  error after 5 steps: 4.204e-45
error constant: iteration 0.20441, derivatives 0.20441
largest spectral mismatch / |Im z|: 6.5e-10
Q(9)/Q(8) = 2.0032, log 0.6947
Q(17)/Q(16) = 2.1360, log 0.7589
Q(25)/Q(24) = 2.1913, log 0.7845
Q(33)/Q(32) = 2.2239, log 0.7993
Q(40)/Q(39) = 2.2438, log 0.8081
limiting log growth per order 0.88003, factor 2.4110
log growth 200 to 201: TE 0.85327, TM 0.85315
  three-term prediction 0.85387
TM Q at m = 16, same N: 5.9849e+04
m = 16: Re frequency 193.4145 THz
  Im frequency -2.2512e-03 THz
  linewidth 0.03608 nm
  energy lifetime 35.350 ps
Q with index dispersion 5.5044e+04
rough loss 2.0 dB/cm: loss-limited Q 3.2604e+05
Q with dispersion and loss 4.7407e+04
first m with ideal radiative Q above loss Q: 19
rough silicon dn/dT 1.8e-04 per K
shift for 10 K: 0.7112 nm
Q for effective index -0.1: 1.7737e+04
Q for effective index +0.1: 1.0354e+05
no test failed
```
